# Why the Vertex Cancels Z in GW, and What Self-Consistency Loses: a numerical check

```python
# Result under test (Rydberg units): in Sigma = i G W Gamma the Ward identity gives Z*Gamma -> 1
# for q->0 before w->0, and on shell G*Gamma is a unit-weight quasiparticle (QP) pole. Dropping
# Gamma while dressing G weakens Sigma_c (wider band, larger Z) and breaks the f-sum rule of P.
# A: one electron, eps_k=-2t cos k, bosons w0 at momenta +-q, coupling g, a=2g^2/w0^2.
# B: contact exchange Sigma=-U n_sigma in 3D (order of limits).  C: Hubbard ring (f-sum of GG).
# D: electron gas, plasmon-pole W.  scGW: self-consistent G, Gamma=1.  QP-G0W: unit pole at E_k.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import jv
from scipy.constants import physical_constants
RY = physical_constants['Rydberg constant times hc in eV'][0]
pi = np.pi

def integ(f, cuts, to_inf=True, tol=1e-11):
    c = sorted(set(cuts)) + ([np.inf] if to_inf else [])
    return sum(quad(f, x, y, epsabs=tol, epsrel=tol, limit=200)[0] for x, y in zip(c[:-1], c[1:]))

# ---------------- A: electron-boson model ----------------
w0, a, t, q0 = 0.5, 0.4, 0.05, pi/5
g = w0*np.sqrt(a/2)
eps = lambda k: -2*t*np.cos(k)
NB = 13
nn = np.arange(NB)
X = np.diag(np.sqrt(nn[1:]), 1); X = X + X.T
npl, nmi = np.repeat(nn, NB), np.tile(nn, NB)
V = g*(np.kron(X, np.eye(NB)) + np.kron(np.eye(NB), X))
ham = lambda k, q: np.diag(eps(k - q*(npl - nmi)) + w0*(npl + nmi)) + V
e0 = np.zeros(NB*NB); e0[0] = 1
res = lambda z, k, q: np.linalg.solve(z*np.eye(NB*NB) - ham(k, q), e0)
def qp(k, q):
    w, v = np.linalg.eigh(ham(k, q)); return w[0], v[:, 0]
def onshell(k, q, qe, w):   # returns G(k-qe,E-w)*Gamma and G(k-qe,E-w) at external energy E_k
    E, psi = qp(k, q); u = res(E - w, k - qe, q)
    return u @ psi/psi[0], u[0]
print(f"A inputs: w0={w0} Ry, a={a}, g={g:.5f} Ry, t={t} Ry, q={q0:.5f} rad")
k, z = 1.0, 0.15 + 0.05j
u = res(z, k, q0); sig_dyson = z - eps(k) - 1/u[0]; sig_hedin = 0
for s in (1, -1):
    up = res(z - w0, k - s*q0, q0)
    sig_hedin += g*g*up[0]*((up @ u)/(up[0]*u[0]))
assert abs(sig_dyson - sig_hedin) < 1e-9
print(f"A Sigma(k={k},z={z}): Dyson {sig_dyson:.6f}, g^2 G Gamma {sig_hedin:.6f} Ry")
E, psi = qp(k, q0); Zk = psi[0]**2; h = 1e-4
sg = lambda e: e - eps(k) - 1/res(e, k, q0)[0]
invZ_fd = 1 - (sg(E + h) - sg(E - h))/(2*h)
GG, G1 = onshell(k, q0, 1e-5, 1e-5)
assert abs(invZ_fd*Zk - 1) < 1e-5 and abs(Zk*GG/G1 - 1) < 1e-3
print(f"A k=1,q=pi/5: Z={Zk:.5f}, 1-dSigma/de={invZ_fd:.5f}, Gamma(q',w->0)={GG/G1:.5f}")
GG, G1 = onshell(k, 0.0, 0.0, w0)
assert abs(-w0*G1 - (1 - np.exp(-a))/a) < 1e-9 and abs(-w0*GG - 1) < 1e-9
print(f"A q=0 on shell: -w0*G={-w0*G1:.5f}, Gamma(w0)={GG/G1:.5f}, -w0*G*Gamma={-w0*GG:.5f}")
def ratios(q):
    GG, G1 = onshell(k, q, q, w0); den = qp(k, q)[0] - w0 - qp(k - q, q)[0]
    return GG*den, G1*den
r1, r2 = ratios(0.01)
assert abs(r1 - 1) < 0.1*a*t/w0*0.01**2 and abs(r2 - 1) > 0.1   # no error of order q or q^2
print(f"A q=0.01: G*Gamma/pole-1={r1-1:.2e}, G/pole={r2:.5f}")
r1, r2 = ratios(q0)
assert abs(r1 - 1) < 0.2*abs(r2 - 1)
print(f"A q=pi/5: G*Gamma/pole={r1:.5f}, G/pole={r2:.5f}")

def chain(diag, off):   # E, Z, first satellite offset, its weight, mean boson number
    w, v = np.linalg.eigh(np.diag(diag) + np.diag(off, 1) + np.diag(off, -1))
    return w[0], v[0, 0]**2, w[1] - w[0], v[0, 1]**2, np.arange(len(diag)) @ v[:, 0]**2
m = np.arange(40.)
G2 = np.sqrt(a)*w0
ex = chain(w0*m, G2*np.sqrt(m[1:])); sc = chain(w0*m, G2*np.ones(39))
qg = chain(np.array([0, w0 + ex[0]]), np.array([G2])); g0 = chain(np.array([0, w0]), np.array([G2]))
assert np.allclose(ex, [-a*w0, np.exp(-a), w0, a*np.exp(-a), a], atol=1e-10)
assert np.allclose(qg[:3], [-a*w0, 1/(1 + a), (1 + a)*w0], atol=1e-12)
assert abs(jv(-1 - sc[0]/w0, 2*np.sqrt(a))) < 1e-10
assert ex[1] < qg[1] < sc[1] < g0[1] and ex[0] < sc[0] < g0[0]
s = 1e-3; sm = chain(m, np.sqrt(s)*np.ones(39))
assert abs((sm[0] + s)/s**2 - 0.5) < 0.01 and abs((sm[1] - 1 + s)/s**2 - 1.75) < 0.02
assert abs((sm[4] - s)/s**2 + 1.5) < 0.02
print(f"A a={s}: scGW a^2 coefficients E {(sm[0]+s)/s**2:.3f}, Z {(sm[1]-1+s)/s**2:.3f}, n {(sm[4]-s)/s**2:.3f}")
for name, r in (("exact", ex), ("QP-G0W", qg), ("scGW", sc), ("G0W0 Dyson", g0)):
    print(f"A q=0 {name}: E={r[0]:.5f} Ry, Z={r[1]:.4f}, sat offset={r[2]:.4f} Ry, weight={r[3]:.4f}")
print(f"A q=0: 1/Z exact={1/ex[1]:.5f}, <n> exact={ex[4]:.4f}, <n> scGW={sc[4]:.4f}")

def widths(L, w_t=1.0):   # ring of L momenta, q=2pi/L; widths E(pi)-E(0): exact, QP-G0W, scGW
    ek = w_t*eps(2*pi*np.arange(L)/L); q = 2*pi/L
    Ek = ek.copy()
    for _ in range(300):
        Ek = 0.4*Ek + 0.6*(ek + sum(g*g/(Ek - w0 - np.roll(Ek, s)) for s in (1, -1)))
    def f(e, j):
        S = np.zeros(L)
        for n in range(30, 0, -1):
            G = 1/(e - n*w0 - ek - S); S = g*g*(np.roll(G, 1) + np.roll(G, -1))
        return e - ek[j] - S[j]
    Es = [brentq(f, ek[j] - 1, ek[j], args=(j,), xtol=1e-14) for j in (0, L//2)]
    return (qp(pi, q)[0] - qp(0.0, q)[0], Ek[L//2] - Ek[0], Es[1] - Es[0]), Es[0]
assert abs(widths(10, 0.0)[1] - sc[0]) < 1e-10   # flat band: recursion equals chain eigenvalue
c = [-(w/(4*t) - 1)*2/(2*pi/100)**2 for w in widths(100)[0]]
assert abs(c[0]/a - 1) < 0.02 and abs(c[1]/a - 1) < 0.02 and abs(c[2]/sc[4] - 1) < 0.02
print(f"A q=pi/50: -2dW/(W q^2) exact {c[0]:.4f}, QP-G0W {c[1]:.4f}, scGW {c[2]:.4f}")
W = widths(10)[0]
assert W[0] < W[2] < 4*t and abs(W[1] - W[0]) < 0.5*abs(W[2] - W[0])
print(f"A q=pi/5 width: bare {4*t:.5f}, exact {W[0]:.5f}, QP-G0W {W[1]:.5f}, scGW {W[2]:.5f} Ry")
print("A q=pi/5 narrowing %: exact {:.2f}, QP-G0W {:.2f}, scGW {:.2f}".format(*[100*(1 - w/(4*t)) for w in W]))

# ---------------- B: order of limits, contact exchange ----------------
kf, U, qb = 0.5, 20.0, 0.005
def chi(q, nu):
    f = lambda p: p/(2*q)*np.log((nu**2 + (q*q + 2*p*q)**2)/(nu**2 + (q*q - 2*p*q)**2))
    return -integ(f, [0, q/2, q, kf], False, 1e-9)/(4*pi**2)
mu = lambda p: p*p - U*p**3/(6*pi**2)
stat = 2*kf*2e-5/(mu(kf + 1e-5) - mu(kf - 1e-5))
Gs, Gd = 1/(1 + U*chi(qb, 1e-7)), 1/(1 + U*chi(qb, 0.5))
assert abs(Gs - stat) < 2e-4 and abs(Gd - 1) < 1e-4 and stat > 1.2
print(f"B kF={kf}/bohr, U={U} Ry bohr^3, U*N_sigma={U*kf/(4*pi**2):.5f}, q={qb}/bohr")
print(f"B Gamma(nu=1e-7 Ry)={Gs:.4f}, vF dkF/dmu={stat:.4f}, Gamma(nu=0.5 Ry)={Gd:.5f}")

# ---------------- C: half-filled Hubbard ring ----------------
L, th = 6, 0.1
cs = []
for j in range(L):
    M = np.zeros((64, 64))
    for b in range(64):
        if b >> j & 1:
            M[b ^ (1 << j), b] = (-1)**bin(b & ((1 << j) - 1)).count("1")
    cs.append(M)
T = -th*sum(cs[j].T @ cs[(j + 1) % L] + cs[(j + 1) % L].T @ cs[j] for j in range(L))
sec = {n: [b for b in range(64) if bin(b).count("1") == n] for n in (2, 3, 4)}
occ = {n: np.array([[b >> j & 1 for j in range(L)] for b in sec[n]]) for n in sec}
def moments(Uh):
    def kin(n):
        return np.kron(T[np.ix_(sec[n], sec[n])], np.eye(20)) + np.kron(np.eye(len(sec[n])), T[np.ix_(sec[3], sec[3])])
    sol = {n: np.linalg.eigh(kin(n) + Uh*np.diag((occ[n] @ occ[3].T).ravel())) for n in sec}
    E0, p0 = sol[3][0][0], sol[3][1][:, 0]
    P = p0.reshape(20, 20); wl, wg = [], []
    for j in range(L):
        ck = sum(np.exp(-2j*pi*j*x/L)*cs[x] for x in range(L))/np.sqrt(L)
        wl.append(abs(sol[2][1].T @ (ck[np.ix_(sec[2], sec[3])] @ P).ravel())**2)
        wg.append(abs(sol[4][1].T @ (ck.conj().T[np.ix_(sec[4], sec[3])] @ P).ravel())**2)
    dE = (sol[4][0] - E0)[:, None] - (E0 - sol[2][0])[None, :]
    out = []
    for j in range(4):
        r = occ[3] @ np.exp(-2j*pi*j*np.arange(L)/L)
        rho = (r[:, None] + r[None, :]).ravel()
        exact = abs(sol[3][1].T @ (rho*p0))**2 @ (sol[3][0] - E0)/L
        bub = 2/L*sum(wg[(i + j) % L] @ dE @ wl[i] for i in range(L))
        out.append((exact, -(1 - np.cos(2*pi*j/L))*(p0 @ kin(3) @ p0)/L, bub))
    return np.array(out)
m0, m4 = moments(0.0), moments(0.4)
assert np.allclose(m0[:, 0], m0[:, 2], atol=1e-10) and np.allclose(m4[:, 0], m4[:, 1], atol=1e-10)
assert m4[0, 2] > 1e-3 and m4[1, 2] > 1.05*m4[1, 0]
rat = moments(0.02)[0, 2]/moments(0.01)[0, 2]
assert abs(rat - 4) < 0.2
print(f"C ring L={L}, t={th} Ry, U=0.4 Ry; first moment per site of density spectrum")
for j in range(4):
    print(f"C q={j}pi/3: exact {abs(m4[j,0]):.5f}, f-sum {abs(m4[j,1]):.5f}, bubble GG {m4[j,2]:.5f} Ry")
print(f"C bubble moment at q=0, ratio U=0.02 to U=0.01 Ry: {rat:.3f}")

# ---------------- D: electron gas, plasmon pole ----------------
rs = 4.0
kF = (9*pi/4)**(1/3)/rs; eF = kF**2; wp = np.sqrt(12/rs**3)
wq = lambda q: np.sqrt(wp**2 + 4/3*eF*q*q + q**4)
def lims(k, q):
    xm, xp = (k - q)**2, (k + q)**2
    return xm, xp, min(xp, eF), max(xm, eF)
def sig_c(k, e, shift=0.0):
    def f(q):
        d = wq(q) + shift; pre = wp**2/(pi*wq(q))
        if k == 0:
            return 2*pre/(e - q*q + (d if q < kF else -d))
        xm, xp, xh, xl = lims(k, q); r = 0.0
        if xm < eF: r += np.log((e + d - xm)/(e + d - xh))
        if xp > eF: r -= np.log((xp + d - e)/(xl + d - e))
        return pre*r/(2*k*q)
    return integ(f, [0, kF - k, kF + k, 4*kF])
def sig_x(k):
    f = lambda q: -(2/pi)*(lims(k, q)[2] - lims(k, q)[0])/(2*k*q)
    return integ(f, [0, kF - k, kF + k], False)
def slope(q):
    d = wq(q); xm, xp, xh, xl = lims(kF, q); r = 1/(xl + d - eF) - 1/(xp + d - eF)
    if xm < eF: r += 1/(eF + d - xh) - 1/(eF + d - xm)
    return wp**2/(pi*d)*r/(2*kF*q)
def imag_axis(q):   # frequency integral of G0*W_c along the imaginary axis, k=kF
    w = wq(q); yp, ym = (q*q + 2*kF*q)/w, abs(q*q - 2*kF*q)/w
    I = integ(lambda y: np.log1p((yp*yp - ym*ym)/(y*y + ym*ym))/(1 + y*y), [0, ym, yp, 1], True, 1e-8)
    return -(2/pi)*wp**2/(2*kF*q)*I/(2*pi*w)
x0, xF = sig_x(1e-4), sig_x(kF)
assert abs(x0 + 4*kF/pi) < 1e-6 and abs(xF + 2*kF/pi) < 1e-8
c0, cF = sig_c(0, 0.0), sig_c(kF, eF)
assert abs(sig_c(1e-3, 1e-6) - c0) < 1e-5
assert abs(integ(imag_axis, [0, 2*kF, 4*kF], True, 1e-7) - cF) < 1e-5
tot = integ(slope, [0, 2*kF, 4*kF]); Z = 1/(1 + tot)
assert abs(-(sig_c(kF, eF + h) - sig_c(kF, eF - h))/(2*h) - tot) < 1e-5
qc = wp/(2*kF)
s0, sF = sig_c(0, 0.0, wp), sig_c(kF, eF, wp)
dx, dc = xF - x0, cF - c0
dm = Z*dc + (1 - Z)*(sF - s0)
assert abs(dx + dc) < 0.3*dx and dx + dc < 0 < dx + dm
print(f"D rs={rs}: kF={kF:.5f}/bohr, eF={eF:.5f} Ry, wp={wp:.5f} Ry, wp/vF={qc:.5f}/bohr")
print(f"D Sigma_x(0)={x0:.5f}, Sigma_x(kF)={xF:.5f}, widening {dx:.5f} Ry")
print(f"D Sigma_c(0)={c0:.5f}, Sigma_c(kF)={cF:.5f}, difference {dc:.5f} Ry")
print(f"D satellite-shifted: Sigma_c(0)={s0:.5f}, (kF)={sF:.5f}, difference {sF-s0:.5f} Ry")
print(f"D Z(kF)={Z:.4f}, 1/Z-1={tot:.4f}, dressed-G correlation difference {dm:.5f} Ry")
print(f"D share of 1/Z-1 from q<wp/(2vF): {integ(slope,[0,qc/2],False)/tot:.3f}, q<wp/vF: {integ(slope,[0,qc],False)/tot:.3f}")
for name, w in (("free", eF), ("Hartree-Fock", eF + dx), ("on-shell G0W0", eF + dx + dc), ("dressed G, Gamma=1", eF + dx + dm)):
    print(f"D occupied width {name}: {w:.5f} Ry = {w*RY:.3f} eV ({100*(w/eF-1):+.1f} %)")
print("done: every assertion held")
```

It prints:

```
A inputs: w0=0.5 Ry, a=0.4, g=0.22361 Ry, t=0.05 Ry, q=0.62832 rad
A Sigma(k=1.0,z=(0.15+0.05j)): Dyson 0.425524-0.507029j, g^2 G Gamma 0.425524-0.507029j Ry
A k=1,q=pi/5: Z=0.67441, 1-dSigma/de=1.48278, Gamma(q',w->0)=1.48277
A q=0 on shell: -w0*G=0.82420, Gamma(w0)=1.21330, -w0*G*Gamma=1.00000
A q=0.01: G*Gamma/pole-1=2.59e-08, G/pole=0.82407
A q=pi/5: G*Gamma/pole=1.00420, G/pole=0.82571
A a=0.001: scGW a^2 coefficients E 0.499, Z 1.746, n -1.497
A q=0 exact: E=-0.20000 Ry, Z=0.6703, sat offset=0.5000 Ry, weight=0.2681
A q=0 QP-G0W: E=-0.20000 Ry, Z=0.7143, sat offset=0.7000 Ry, weight=0.2857
A q=0 scGW: E=-0.17188 Ry, Z=0.7574, sat offset=0.6458 Ry, weight=0.2149
A q=0 G0W0 Dyson: E=-0.15311 Ry, Z=0.8101, sat offset=0.8062 Ry, weight=0.1899
A q=0: 1/Z exact=1.49182, <n> exact=0.4000, <n> scGW=0.2622
A q=pi/50: -2dW/(W q^2) exact 0.3997, QP-G0W 0.3996, scGW 0.2620
A q=pi/5 width: bare 0.20000, exact 0.18525, QP-G0W 0.18571, scGW 0.19012 Ry
A q=pi/5 narrowing %: exact 7.38, QP-G0W 7.15, scGW 4.94
B kF=0.5/bohr, U=20.0 Ry bohr^3, U*N_sigma=0.25330, q=0.005/bohr
B Gamma(nu=1e-7 Ry)=1.3392, vF dkF/dmu=1.3392, Gamma(nu=0.5 Ry)=1.00001
C ring L=6, t=0.1 Ry, U=0.4 Ry; first moment per site of density spectrum
C q=0pi/3: exact 0.00000, f-sum 0.00000, bubble GG 0.11115 Ry
C q=1pi/3: exact 0.05279, f-sum 0.05279, bubble GG 0.16393 Ry
C q=2pi/3: exact 0.15836, f-sum 0.15836, bubble GG 0.26950 Ry
C q=3pi/3: exact 0.21114, f-sum 0.21114, bubble GG 0.32229 Ry
C bubble moment at q=0, ratio U=0.02 to U=0.01 Ry: 4.001
D rs=4.0: kF=0.47979/bohr, eF=0.23020 Ry, wp=0.43301 Ry, wp/vF=0.45125/bohr
D Sigma_x(0)=-0.61089, Sigma_x(kF)=-0.30544, widening 0.30544 Ry
D Sigma_c(0)=0.23083, Sigma_c(kF)=-0.09752, difference -0.32835 Ry
D satellite-shifted: Sigma_c(0)=0.08622, (kF)=-0.07091, difference -0.15712 Ry
D Z(kF)=0.6757, 1/Z-1=0.4799, dressed-G correlation difference -0.27283 Ry
D share of 1/Z-1 from q<wp/(2vF): 0.539, q<wp/vF: 0.827
D occupied width free: 0.23020 Ry = 3.132 eV (+0.0 %)
D occupied width Hartree-Fock: 0.53564 Ry = 7.288 eV (+132.7 %)
D occupied width on-shell G0W0: 0.20729 Ry = 2.820 eV (-10.0 %)
D occupied width dressed G, Gamma=1: 0.26282 Ry = 3.576 eV (+14.2 %)
done: every assertion held
```
